# Indium predeposition for a nominal first layer in an InGaAs well: test program

```python
"""
Result under test: in the constant-fraction segregation model, floating indium
    s_star = R*x0/(1-R)   (0.8 ML for x0 = 0.2, R = 0.8)
present before growth makes the first, and every later, well layer nominal.
x0: nominal indium fraction (ML of indium supplied per layer)
R:  fraction of available surface indium that moves on to the next layer
s:  floating indium on the surface (ML);  x: indium fraction of a buried layer
K:  exchange constant of a surface layer with a limited number of sites
"""
import math
import numpy as np
from scipy.optimize import brentq
from scipy.constants import k as k_B, e as q_e

x0, R = 0.2, 0.8
n_well, n_cap = 25, 15
d_ml = 0.28          # nm, rough monolayer thickness of GaAs
T = 773.0            # K, rough growth temperature
island_onset = 1.6   # ML, rough onset of InAs islands on GaAs


def grow(flux, pool, R, loss=0.0):
    """Layer-by-layer indium bookkeeping; returns compositions and pools."""
    layers, pools = [], []
    for supplied in flux:
        available = pool + supplied
        built_in = (1 - R) * available
        pool = (available - built_in) * (1 - loss)
        layers.append(built_in)
        pools.append(pool)
    return np.array(layers), np.array(pools)


def atom_simulation(flux, predeposit, R, sites, rng):
    """Follow single atoms: each is captured with chance 1-R at every layer."""
    counts = np.zeros(len(flux))
    sources = [(0, predeposit)] + list(enumerate(flux))
    for first_layer, amount in sources:
        number = int(round(amount * sites))
        if number:
            captured = first_layer + rng.geometric(1 - R, number) - 1
            captured = captured[captured < len(flux)]
            counts += np.bincount(captured, minlength=len(flux))
    return counts / sites


def exchange(total, K):
    """Share indium between surface s and buried layer x at equilibrium."""
    def imbalance(x):
        s = total - x
        return s * (1 - x) - K * x * (1 - s)
    x = brentq(imbalance, max(0.0, total - 1), min(1.0, total), xtol=1e-14)
    return x, total - x


s_star = R * x0 / (1 - R)
flux = np.array([x0] * n_well + [0.0] * n_cap)
bare, bare_pool = grow(flux, 0.0, R)
pre, pre_pool = grow(flux, s_star, R)

# The required dose found by root search on the bookkeeping, several cases
for x_t, R_t in [(0.2, 0.8), (0.1, 0.7), (0.3, 0.6), (0.05, 0.9)]:
    root = brentq(lambda s: grow([x_t], s, R_t)[0][0] - x_t, 0, 5)
    assert abs(root - x_t * R_t / (1 - R_t)) < 1e-10
assert abs(s_star - 0.8) < 1e-12
assert np.allclose(pre[:n_well], x0, atol=1e-12)
assert np.allclose(pre_pool[:n_well], s_star, atol=1e-12)

# General start: closed form against bookkeeping
n = np.arange(1, n_well + 1)
for s0 in (0.0, 0.3, 0.8, 1.2):
    formula = x0 + (1 - R) * R**(n - 1) * (s0 - s_star)
    assert np.allclose(grow([x0] * n_well, s0, R)[0], formula, atol=1e-12)

# Independent atom-by-atom simulation against closed-form profiles
rng = np.random.default_rng(12345)
sites = 1_000_000
k_cap = np.arange(1, n_cap + 1)
law_pre = np.concatenate([np.full(n_well, x0), x0 * R**k_cap])
law_bare = np.concatenate([x0 * (1 - R**n),
                           x0 * (1 - R**n_well) * R**k_cap])
sim_pre = atom_simulation(flux, s_star, R, sites, rng)
sim_bare = atom_simulation(flux, 0.0, R, sites, rng)
noise = math.sqrt(x0 / sites)      # upper estimate of the counting noise
dev_pre = np.max(np.abs(sim_pre - law_pre))
dev_bare = np.max(np.abs(sim_bare - law_bare))
assert dev_pre < 5 * noise and dev_bare < 5 * noise

# Missing indium of a very thick untreated well equals the required dose
thick = grow([x0] * 400, 0.0, R)[0]
deficit = np.sum(x0 - thick)
assert abs(deficit - s_star) < 1e-10

# Indium left for the barrier after the well
long_tail = grow([0.0] * 400, pre_pool[n_well - 1], R)[0]
assert abs(long_tail.sum() - s_star) < 1e-10

# Layers needed to reach 95 % of nominal without predeposition
n95 = int(np.argmax(bare[:n_well] >= 0.95 * x0)) + 1
assert n95 == math.ceil(math.log(0.05) / math.log(R))

# Predeposit that itself loses the fraction 1-R before the well starts
pool_after_loss = grow([s_star], 0.0, R)[1][0]
x1_after_loss = grow([x0], pool_after_loss, R)[0][0]
dose_needed = brentq(
    lambda dose: grow([x0], grow([dose], 0.0, R)[1][0], R)[0][0] - x0, 0, 5)
assert abs(dose_needed - s_star / R) < 1e-10

# Wrong R, with the dose kept at s_star
x1_low = grow([x0], s_star, R - 0.05)[0][0]
x1_high = grow([x0], s_star, R + 0.05)[0][0]

# Slow loss of floating indium by desorption
loss = 0.01
x_loss = grow([x0] * n_well, s_star, R, loss)[0]
limit_loss = (1 - R) * x0 / (1 - R * (1 - loss))
assert abs(grow([x0] * 400, s_star, R, loss)[0][-1] - limit_loss) < 1e-10

# Limited surface sites: dilute calibration and steady-state calibration
K_dilute = R / (1 - R)
tiny = 1e-6
assert abs(exchange(tiny, K_dilute)[1] / tiny - R) < 1e-5
K_steady = (s_star / (1 - s_star)) / (x0 / (1 - x0))
x1_dilute, s1_dilute = exchange(s_star + x0, K_dilute)
x1_steady, s1_steady = exchange(s_star + x0, K_steady)
assert abs(x1_steady - x0) < 1e-10
pool = s_star
for _ in range(400):
    x_last, pool = exchange(pool + x0, K_dilute)
dose_dilute = K_dilute * x0 / (1 - x0 + K_dilute * x0)
assert abs(x_last - x0) < 1e-9 and abs(pool - dose_dilute) < 1e-9
assert abs(exchange(dose_dilute + x0, K_dilute)[0] - x0) < 1e-10
energy_dilute = k_B * T * math.log(K_dilute) / q_e
energy_steady = k_B * T * math.log(K_steady) / q_e

peak = s_star + x0
assert peak < island_onset

print(f"nominal indium fraction x0: {x0:.2f}")
print(f"segregation fraction R: {R:.2f}")
print(f"monolayer thickness (rough): {d_ml:.2f} nm")
print(f"growth temperature (rough): {T:.0f} K")
print(f"well: {n_well} layers = {n_well*d_ml:.2f} nm")
print(f"required floating indium: {s_star:.3f} ML")
print(f"available indium in first layer: {peak:.3f} ML")
print("layer: x without / x with predeposition / pool without (ML)")
for j in (1, 2, 3, 5, 10, 14, 25):
    print(f"  {j:2d}: {bare[j-1]:.4f} / {pre[j-1]:.4f} / {bare_pool[j-1]:.4f}")
print(f"floating indium after layer 1, with: {pre_pool[0]:.3f} ML")
print(f"layers to 95 % of nominal, without: {n95} = {n95*d_ml:.2f} nm")
print(f"indium missing from thick untreated well: {deficit:.3f} ML")
print("barrier layer: x after the predeposited well")
for j in (1, 2, 5, 10):
    print(f"  {j:2d}: {pre[n_well+j-1]:.4f}")
print(f"total indium in barrier tail: {long_tail.sum():.3f} ML")
print(f"atom simulation, sites per layer: {sites}")
print(f"  first layer with predeposition: {sim_pre[0]:.4f}")
print(f"  first layer without: {sim_bare[0]:.4f}")
print(f"  largest deviation with / without: {dev_pre:.5f} / {dev_bare:.5f}")
print(f"  counting noise (1 sigma): {noise:.5f}")
print("NEGLECTED EFFECTS, dose kept at the required value")
print(f"x1 if R = {R-0.05:.2f}: {x1_low:.3f}; if R = {R+0.05:.2f}: {x1_high:.3f}")
print(f"pool if predeposit is partly built in: {pool_after_loss:.3f} ML")
print(f"  x1 then: {x1_after_loss:.3f}; dose needed: {dose_needed:.3f} ML")
print(f"desorption, assumed loss per layer: {100*loss:.0f} %")
print(f"  x in layer {n_well}: {x_loss[-1]:.4f}; limit: {limit_loss:.4f}")
print(f"site limit, K from dilute tail: {K_dilute:.2f}")
print(f"  exchange energy: {energy_dilute:.3f} eV")
print(f"  x1: {x1_dilute:.3f}; pool after layer 1: {s1_dilute:.3f} ML")
print(f"  dose that would be right: {dose_dilute:.3f} ML")
print(f"site limit, K from steady state: {K_steady:.2f}")
print(f"  exchange energy: {energy_steady:.3f} eV; x1: {x1_steady:.3f}")
print(f"island onset (rough): {island_onset:.1f} ML")
print(f"peak surface indium / onset: {peak/island_onset:.2f}")
print("ALL CHECKS PASSED")
```

Printed output:

```
nominal indium fraction x0: 0.20
segregation fraction R: 0.80
monolayer thickness (rough): 0.28 nm
growth temperature (rough): 773 K
well: 25 layers = 7.00 nm
required floating indium: 0.800 ML
available indium in first layer: 1.000 ML
layer: x without / x with predeposition / pool without (ML)
   1: 0.0400 / 0.2000 / 0.1600
   2: 0.0720 / 0.2000 / 0.2880
   3: 0.0976 / 0.2000 / 0.3904
   5: 0.1345 / 0.2000 / 0.5379
  10: 0.1785 / 0.2000 / 0.7141
  14: 0.1912 / 0.2000 / 0.7648
  25: 0.1992 / 0.2000 / 0.7970
floating indium after layer 1, with: 0.800 ML
layers to 95 % of nominal, without: 14 = 3.92 nm
indium missing from thick untreated well: 0.800 ML
barrier layer: x after the predeposited well
   1: 0.1600
   2: 0.1280
   5: 0.0655
  10: 0.0215
total indium in barrier tail: 0.800 ML
atom simulation, sites per layer: 1000000
  first layer with predeposition: 0.2006
  first layer without: 0.0400
  largest deviation with / without: 0.00096 / 0.00092
  counting noise (1 sigma): 0.00045
NEGLECTED EFFECTS, dose kept at the required value
x1 if R = 0.75: 0.250; if R = 0.85: 0.150
pool if predeposit is partly built in: 0.640 ML
  x1 then: 0.168; dose needed: 1.000 ML
desorption, assumed loss per layer: 1 %
  x in layer 25: 0.1923; limit: 0.1923
site limit, K from dilute tail: 4.00
  exchange energy: 0.092 eV
  x1: 0.333; pool after layer 1: 0.667 ML
  dose that would be right: 0.500 ML
site limit, K from steady state: 16.00
  exchange energy: 0.185 eV; x1: 0.200
island onset (rough): 1.6 ML
peak surface indium / onset: 0.63
ALL CHECKS PASSED
```
